**Cubic doublet g factors from symmetry and from crystal-field diagonalization**

For a doublet type that occurs once in a multiplet J, the program tests g = 2 g_J Σ m c_m², where g_J is the Landé factor, m the eigenvalue of J_z, c_m² the weight of m in the doublet, and the sum runs over the "up" partner. It asserts that the doublet projectors derived from symmetry agree with eigenvectors of the Lea–Leask–Wolf Hamiltonian at two values of the mixing parameter x, for J = 7/2 and 15/2. It also asserts the signed ratios g/g_J through commutators of the projected angular momenta, their magnitudes through Zeeman splittings in a tilted field, and the Landé factors in the full L⊗S space. The output gives |g| = 24/7 (Γ7) and 8/3 (Γ6) for Yb3+, and 6.8 (Γ7) and 6 (Γ6) for Er3+. For Dy3+ it separates the cubic doublets, with |g| = 68/9 and 20/3, from the pure m = ±15/2 pair of an axial field, with g_z = 20 and no first-order splitting in a perpendicular field. A contrasting case, J = 13/2, contains Γ7 twice, and there the g factors change with x.

## Numerical check

```python
"""
Result under test: g factors of the cubic Kramers doublets of a J multiplet.
For Gamma6 (sigma=+1) and Gamma7 (sigma=-1), each occurring once in J,
    c_m^2 = (1 + sigma*K_m/2^(J-3/2))/3,
    K_m   = sum_s (-1)^s C(J+m,s) C(J-m,s),
    g     = 2 g_J sum_up m c_m^2,   g_J = (L+2S)/J for J = L+S,
where "up" means m = 1/2 mod 4 (Gamma6) or m = 5/2 mod 4 (Gamma7).
Expected sizes: Yb3+ 24/7 and 8/3, Er3+ 6.8 and 6.
The pure pair m = +-15/2 of Dy3+ (axial field) has g_z = 20, g_perp = 0.
Symbols: n = 2J, tm = 2m, x = Lea-Leask-Wolf mixing parameter, W = energy scale.
The signed factor c is defined by (projected J) = c s, with s a spin 1/2.
"""
from fractions import Fraction
from math import comb, gcd, sqrt
import numpy as np
from scipy.linalg import expm
from scipy import constants as const


def spin_matrices(n):
    j = n / 2
    m = j - np.arange(n + 1)
    jp = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return (jp + jp.T) / 2, (jp - jp.T) / 2j, np.diag(m)


def cubic_field(n, x):
    """Lea-Leask-Wolf Hamiltonian in units of W, from Stevens operators."""
    jx, jy, jz = spin_matrices(n)
    jp = (jx + 1j * jy).real
    one = np.eye(n + 1)
    X = n / 2 * (n / 2 + 1)
    z2 = jz @ jz
    z4 = z2 @ z2
    q = np.linalg.matrix_power(jp, 4)
    q = q + q.T
    o40 = 35 * z4 - (30 * X - 25) * z2 + (3 * X**2 - 6 * X) * one
    o60 = (231 * z4 @ z2 - (315 * X - 735) * z4
           + (105 * X**2 - 525 * X + 294) * z2
           + (-5 * X**3 + 40 * X**2 - 60 * X) * one)
    a = 11 * z2 - (X + 38) * one
    o44 = q / 2
    o64 = (a @ q + q @ a) / 4
    f4 = gcd(*[int(round(v)) for v in np.diag(o40)])
    f6 = gcd(*[int(round(v)) for v in np.diag(o60)])
    return (x * (o40 + 5 * o44) / f4
            + (1 - abs(x)) * (o60 - 21 * o64) / f6)


def find_levels(n, x):
    """List of (label, first index, energy, eigenvectors) in order of energy."""
    e, v = np.linalg.eigh(cubic_field(n, x))
    cuts = [0] + [i + 1 for i in range(n) if e[i + 1] - e[i] > 1e-6] + [n + 1]
    quarter_turn = np.diag(np.exp(-0.5j * np.pi * np.diag(spin_matrices(n)[2])))
    result = []
    for lo, hi in zip(cuts[:-1], cuts[1:]):
        u = v[:, lo:hi]
        assert hi - lo in (2, 4)
        label = "Gamma8"
        if hi - lo == 2:
            chi = np.trace(u.T @ quarter_turn @ u).real
            assert abs(abs(chi) - sqrt(2)) < 1e-8
            label = "Gamma6" if chi > 0 else "Gamma7"
        result.append((label, lo, e[lo], u))
    return result


def signed_factor(n, u):
    """c from the commutator of the projected J; also tests isotropy."""
    a = [u.conj().T @ op @ u for op in spin_matrices(n)]
    comm = a[0] @ a[1] - a[1] @ a[0]
    c = (-1j * np.trace(comm @ a[2]) / np.trace(a[2] @ a[2])).real
    gram = np.array([[np.trace(p @ q) for q in a] for p in a])
    assert np.allclose(gram, c**2 / 2 * np.eye(3), atol=1e-8)
    return c


def k_sum(n, tm):
    p, q = (n + tm) // 2, (n - tm) // 2
    return sum((-1)**s * comb(p, s) * comb(q, s) for s in range(min(p, q) + 1))


def up_class(n, label):
    rest = 1 if label == "Gamma6" else 5
    ms = [t for t in range(n, -n - 1, -2) if t % 8 == rest]
    return sorted(ms, key=lambda t: -abs(t))


def weight(n, tm, label):
    sigma = 1 if label == "Gamma6" else -1
    return (1 + sigma * Fraction(k_sum(n, tm), 2**((n - 3) // 2))) / 3


def factor_formula(n, label):
    return sum(t * weight(n, t, label) for t in up_class(n, label))


def projector_formula(n, label):
    """Doublet projector inside the up class, from the spinor expansion."""
    sigma = 1 if label == "Gamma6" else -1
    ms = up_class(n, label)
    out = np.zeros((len(ms), len(ms)))
    for i, a in enumerate(ms):
        for k, b in enumerate(ms):
            p, q, r = (n + b) // 2, (n - b) // 2, (n - a) // 2
            total = sum((-1)**s * comb(p, s) * comb(q, r - s)
                        for s in range(min(p, r) + 1))
            total *= sqrt(comb(n, p) / comb(n, (n + a) // 2))
            out[i, k] = ((i == k) + sigma * total / 2**((n - 3) // 2)) / 3
    return out


# name: (2L, 2S)
ions = {"Yb3+": (6, 1), "Er3+": (12, 3), "Dy3+": (10, 5)}
lande = {}
for name, (l2, s2) in ions.items():
    n = l2 + s2
    lande[name] = Fraction(l2 + 2 * s2, n)
    L = [np.kron(a, np.eye(s2 + 1)) for a in spin_matrices(l2)]
    S = [np.kron(np.eye(l2 + 1), a) for a in spin_matrices(s2)]
    J = [a + b for a, b in zip(L, S)]
    e, v = np.linalg.eigh(sum(a @ a for a in J))
    u = v[:, abs(e - n / 2 * (n / 2 + 1)) < 1e-6]
    assert u.shape[1] == n + 1
    for a, b, total in zip(L, S, J):
        left = u.conj().T @ (a + 2 * b) @ u
        right = float(lande[name]) * u.conj().T @ total @ u
        assert np.allclose(left, right, atol=1e-8)

# Cubic symmetry of the Hamiltonian and the doublet states at two mixings.
mixings = (0.37, -0.53)
direction = np.array([1.0, 2.0, 3.0]) / sqrt(14)
small = 1e-4
for n in (7, 15):
    ops = spin_matrices(n)
    turn = expm(-0.5j * np.pi * ops[0])
    tilted = sum(d * op for d, op in zip(direction, ops))
    for x in mixings:
        h = cubic_field(n, x)
        assert np.allclose(turn @ h @ turn.conj().T, h, atol=1e-7)
        levels = find_levels(n, x)
        labels = [lev[0] for lev in levels]
        assert labels.count("Gamma6") == 1 and labels.count("Gamma7") == 1
        split = np.linalg.eigvalsh(h + small * tilted)
        for label, lo, energy, u in levels:
            if label == "Gamma8":
                continue
            idx = [(n - t) // 2 for t in up_class(n, label)]
            numeric = (u @ u.T)[np.ix_(idx, idx)]
            assert np.allclose(numeric, projector_formula(n, label), atol=1e-8)
            weights = [float(weight(n, t, label)) for t in up_class(n, label)]
            assert np.allclose(np.diag(numeric), weights, atol=1e-8)
            c = float(factor_formula(n, label))
            assert abs(signed_factor(n, u) - c) < 1e-7
            assert abs((split[lo + 1] - split[lo]) / small - abs(c)) < 1e-5

# Contrast: Gamma7 occurs twice in J = 13/2, so its factors depend on x.
repeated = []
for x in mixings:
    pair = sorted(signed_factor(13, lev[3]) for lev in find_levels(13, x)
                  if lev[0] == "Gamma7")
    assert len(pair) == 2
    assert abs(sum(pair) - float(factor_formula(13, "Gamma7"))) < 1e-7
    repeated.append(pair)
assert abs(repeated[0][1] - repeated[1][1]) > 0.01

# The stated values.
g = {(name, lab): lande[name] * factor_formula(sum(ions[name]), lab)
     for name in ions for lab in ("Gamma6", "Gamma7")}
assert abs(g["Yb3+", "Gamma7"]) == Fraction(24, 7)
assert abs(g["Yb3+", "Gamma6"]) == Fraction(8, 3)
assert abs(g["Er3+", "Gamma7"]) == Fraction(34, 5)
assert abs(g["Er3+", "Gamma6"]) == 6

# Pure m = +-15/2 pair: axial field -Jz^2 and a weak field at several angles.
ops = spin_matrices(15)
gj_dy = float(lande["Dy3+"])
dy_split = {}
for angle in (0, 60, 90):
    th = np.radians(angle)
    zee = gj_dy * (np.cos(th) * ops[2] + np.sin(th) * ops[0])
    e = np.linalg.eigvalsh(-ops[2] @ ops[2] + small * zee)
    dy_split[angle] = (e[1] - e[0]) / small
    assert abs(dy_split[angle] - 20 * np.cos(th)) < 1e-5
g_dy = 2 * lande["Dy3+"] * Fraction(15, 2)
assert g_dy == 20

# Worked example.
freq = 9.5e9
mu_b = const.physical_constants["Bohr magneton"][0]
g_free = abs(const.physical_constants["electron g factor"][0])


def field_mt(gval):
    return 1e3 * const.h * freq / (abs(float(gval)) * mu_b)


print(f"frequency = {freq / 1e9:.1f} GHz; free-electron g_s = {g_free:.6f}")
for name, (l2, s2) in ions.items():
    print(f"{name}: L={l2 // 2}, S={s2}/2, J={l2 + s2}/2, g_J={lande[name]}")
for n in (7, 15):
    for label in ("Gamma6", "Gamma7"):
        proj = projector_formula(n, label)
        print(f"J={n}/2 {label} up partner: c = {factor_formula(n, label)}")
        for i, t in enumerate(up_class(n, label)):
            sign = "+" if proj[i, 0] > 0 else "-"
            w = weight(n, t, label)
            print(f"  m={t}/2: K={k_sum(n, t)}, c_m^2={w}"
                  f" ={float(w):.5f}, sign {sign}")
for name in ("Yb3+", "Er3+"):
    l2, s2 = ions[name]
    for label in ("Gamma7", "Gamma6"):
        val = g[name, label]
        corr = (l2 + g_free * s2) / (l2 + s2) * float(
            factor_formula(l2 + s2, label))
        print(f"{name} {label}: g = {val} = {float(val):.4f};"
              f" with free g_s {corr:.4f}; B = {field_mt(val):.2f} mT")
for label in ("Gamma7", "Gamma6"):
    val = g["Dy3+", label]
    print(f"Dy3+ cubic {label}: g = {val} = {float(val):.4f}")
print(f"Dy3+ pure m=15/2: g_z = {g_dy}; B along z = {field_mt(g_dy):.2f} mT")
for angle, val in dy_split.items():
    print(f"Dy3+ pure pair, field at {angle} deg: g_eff = {abs(val):.4f}")
for x, pair in zip(mixings, repeated):
    print(f"J=13/2, x={x}: two Gamma7 factors c = {pair[0]:.4f}, {pair[1]:.4f}")
for name in ("Yb3+", "Er3+"):
    n = sum(ions[name])
    ground = [f"x={x}: {find_levels(n, x)[0][0]}" for x in (-0.83, 0.11, 0.83)]
    print(f"{name} lowest level, W>0: " + ", ".join(ground))
print("verified")
```

Output:

```
frequency = 9.5 GHz; free-electron g_s = 2.002319
Yb3+: L=3, S=1/2, J=7/2, g_J=8/7
Er3+: L=6, S=3/2, J=15/2, g_J=6/5
Dy3+: L=5, S=5/2, J=15/2, g_J=4/3
J=7/2 Gamma6 up partner: c = -7/3
  m=-7/2: K=1, c_m^2=5/12 =0.41667, sign +
  m=1/2: K=3, c_m^2=7/12 =0.58333, sign +
J=7/2 Gamma7 up partner: c = 3
  m=5/2: K=-5, c_m^2=3/4 =0.75000, sign +
  m=-3/2: K=1, c_m^2=1/4 =0.25000, sign -
J=15/2 Gamma6 up partner: c = -5
  m=-15/2: K=1, c_m^2=65/192 =0.33854, sign +
  m=9/2: K=-57, c_m^2=7/192 =0.03646, sign +
  m=-7/2: K=-43, c_m^2=7/64 =0.10938, sign +
  m=1/2: K=35, c_m^2=33/64 =0.51562, sign +
J=15/2 Gamma7 up partner: c = 17/3
  m=13/2: K=-13, c_m^2=77/192 =0.40104, sign +
  m=-11/2: K=53, c_m^2=11/192 =0.05729, sign -
  m=5/2: K=-1, c_m^2=65/192 =0.33854, sign +
  m=-3/2: K=25, c_m^2=13/64 =0.20312, sign -
Yb3+ Gamma7: g = 24/7 = 3.4286; with free g_s 3.4296; B = 197.97 mT
Yb3+ Gamma6: g = -8/3 = -2.6667; with free g_s -2.6674; B = 254.53 mT
Er3+ Gamma7: g = 34/5 = 6.8000; with free g_s 6.8026; B = 99.82 mT
Er3+ Gamma6: g = -6 = -6.0000; with free g_s -6.0023; B = 113.13 mT
Dy3+ cubic Gamma7: g = 68/9 = 7.5556
Dy3+ cubic Gamma6: g = -20/3 = -6.6667
Dy3+ pure m=15/2: g_z = 20; B along z = 33.94 mT
Dy3+ pure pair, field at 0 deg: g_eff = 20.0000
Dy3+ pure pair, field at 60 deg: g_eff = 10.0000
Dy3+ pure pair, field at 90 deg: g_eff = 0.0000
J=13/2, x=0.37: two Gamma7 factors c = -4.3109, 4.9776
J=13/2, x=-0.53: two Gamma7 factors c = -4.1728, 4.8394
Yb3+ lowest level, W>0: x=-0.83: Gamma6, x=0.11: Gamma6, x=0.83: Gamma7
Er3+ lowest level, W>0: x=-0.83: Gamma6, x=0.11: Gamma7, x=0.83: Gamma8
verified
```
